\section*{Damped Least Squares and the Ion Yield in Neutral-Limited Plasma Etching}

\section{A converged fit with a meaningless parameter}

A two-parameter etch model is fitted to twelve measured rates. The iteration converges, the curve passes through the data, and an ion yield is printed. If all twelve rates were limited by the supply of neutral etchant, that yield may mean almost nothing. In the example below, about one such data set in seven has no finite best-fit yield at all, although each rate is known to 10\%.

The setting treated here is the damping of a second-order step. Electronic-structure programs offer it, as a shift of the Hessian or a trust radius, in second-order optimizations of orbitals and geometries. Least-squares routines offer it under the name Levenberg--Marquardt. The etch fit has two parameters, so one can work out by hand the main effects of damping, what it cannot do, and what to inspect instead.

\section{The model}

Ions arrive with flux $\Gamma_i$ and neutral etchant atoms with flux $\Gamma_n$. A fraction $\theta$ of the $N_s$ surface sites per area is covered by etchant. A neutral sticks to a bare site with probability $s$. An ion striking a fully covered surface removes $Y$ units of solid, and each unit carries away $x$ etchant atoms. The site balance is
\begin{equation}
N_s\frac{d\theta}{dt}=s\Gamma_n(1-\theta)-xY\Gamma_i\theta .
\end{equation}
The ion energy is fixed, there is one type of site, and bare-surface sputtering and spontaneous etching are left out. Their size is estimated later.

Define $a=Y\Gamma_i$, the removal rate at full coverage, and $b=s\Gamma_n/x$, the removal rate that the neutral supply could sustain on a bare surface. In the steady state, division by $x$ gives $b(1-\theta)=a\theta$, hence
\begin{equation}
\theta=\frac{b}{a+b},\qquad R=\frac{a\theta}{n}=\frac1n\,\frac{ab}{a+b},
\label{rate}
\end{equation}
where $n$ is the number of units per volume and $R$ the etch rate. Equivalently $1/(nR)=1/a+1/b$: the two supplies act like resistances in series. For $b\ll a$ the surface is nearly bare and $nR\simeq b$, the neutral limit. For $b\gg a$ it is covered and $nR\simeq a$, the ion limit.

The rate depends on $Y$ through $Y\Gamma_i$ alone. A calibration error that multiplies every $\Gamma_i$ by a common factor is therefore absorbed by $Y$ without any change in the quality of the fit. Below, $\Gamma_i$, $\Gamma_n$, $x$ and $n$ are taken as known.

\section{What the rates respond to}

Yields and probabilities are positive, so the parameters are taken as $p=(\ln Y,\ln s)$. From equation~(\ref{rate}),
\begin{equation}
\ln(nR)=\ln a+\ln b-\ln(a+b).
\end{equation}
Since $a\propto Y$ and $b\propto s$,
\begin{align}
\frac{\partial\ln R}{\partial\ln Y}&=1-\frac{a}{a+b}=\theta,\\
\frac{\partial\ln R}{\partial\ln s}&=1-\frac{b}{a+b}=1-\theta .
\end{align}
The coverage is thus the sensitivity to the ion yield. At $\theta=0.05$, doubling $Y$ changes the rate by only a few per cent. The sensitivities sum to one because multiplying both $Y$ and $s$ by a factor multiplies $R$ by the same factor.

\section{What the damping does}

Let $y_j$ be the logarithm of measured rate $j$, with $j=1,\dots,N$, and $e_j=y_j-\ln R_j(p)$ its residual. The cost is $C=\sum_j e_j^2$. A parameter change $d$ turns the residuals into $e-Jd$ to first order, where row $j$ of $J$ is $(\theta_j,\,1-\theta_j)$. Setting the derivative of $|e-Jd|^2$ with respect to $d$ to zero gives the Gauss--Newton equation $J^TJ\,d=J^Te$. The damped step solves
\begin{equation}
(A+\mu D)\,d=g,\quad A=J^TJ,\quad D=\mathrm{diag}\,A,\quad g=J^Te,
\label{lm}
\end{equation}
with $\mu>0$. A step that does not raise the cost is accepted and $\mu$ is divided by ten; otherwise the step is rejected and $\mu$ is multiplied by ten.

For large $\mu$ the step becomes $d\simeq D^{-1}g/\mu$. The first-order change of the cost is then
\begin{equation}
-2g^Td\simeq-\frac{2}{\mu}\sum_m\frac{g_m^2}{D_{mm}},
\end{equation}
which is negative unless $g=0$. Raising $\mu$ therefore leads to an acceptable step in the end. Moreover, as long as both diagonal elements of $A$ are positive, $A+\mu D$ is invertible, so $d=0$ if and only if $g=0$, whatever the value of $\mu$. Damping changes the path and leaves the stationary points where they were. It adds no information.

It can, however, hide a lack of information. Write
\begin{equation}
c=\frac{A_{12}}{\sqrt{A_{11}A_{22}}} .
\end{equation}
In parameters scaled by $D^{1/2}$, the matrix $A$ becomes a $2\times2$ matrix with ones on the diagonal and $c$ off it. Its eigenvalues are $1\pm c$. Damping adds $\mu$ to both, so the step along the soft direction shrinks by the factor $(1-c)/(1-c+\mu)$. If $\mu$ is much larger than $1-c$, the iteration creeps along that direction, and a stopping rule based on step size may end it early. With $\mu$ divided by ten at each success, this matters mainly when $1-c$ is very small, as it is when all coverages are nearly equal.

Errors must not be taken from the damped matrix. If $A$ is singular, $c=1$ and $\ln Y$ is undetermined. With errors of size $\sigma$ in the $y_j$, the first diagonal element of $\sigma^2(A+\mu D)^{-1}$ is nevertheless finite:
\begin{equation}
\frac{\sigma^2(1+\mu)}{A_{11}[(1+\mu)^2-1]}\simeq\frac{\sigma^2}{2\mu A_{11}}\qquad(\mu\ll1).
\end{equation}
That number is finite only because of the chosen $\mu$, and it grows without bound as $\mu\to0$.

\section{The Fisher matrix}

Let the errors of the $y_j$ be independent and Gaussian with known standard deviation $\sigma$. The log-likelihood is $-C/(2\sigma^2)$ plus a constant. Its negative second derivative is
\begin{equation}
\frac1{\sigma^2}\sum_j\left[J_{jm}J_{jl}-e_j\frac{\partial^2\ln R_j}{\partial p_m\partial p_l}\right].
\end{equation}
At the true parameters the mean of $e_j$ is zero, so the expectation is the Fisher matrix $F=A/\sigma^2$. Its inverse is the covariance of the fitted parameters as long as the errors are small enough for the model to be linear across them.

With $S_1=\sum_j\theta_j$ and $S_2=\sum_j\theta_j^2$, the elements of $A$ are
\begin{equation}
A_{11}=S_2,\quad A_{12}=S_1-S_2,\quad A_{22}=N-2S_1+S_2 .
\end{equation}
The determinant follows by expansion:
\begin{align}
\det A&=S_2(N-2S_1+S_2)-(S_1-S_2)^2\nonumber\\
&=NS_2-2S_1S_2+S_2^2-S_1^2+2S_1S_2-S_2^2\nonumber\\
&=NS_2-S_1^2=NV,
\end{align}
where $V=\sum_j(\theta_j-\bar\theta)^2$ and $\bar\theta=S_1/N$. Inverting the $2\times2$ matrix gives
\begin{equation}
\mathrm{var}(\ln Y)=\frac{\sigma^2\sum_j(1-\theta_j)^2}{NV},\quad
\mathrm{var}(\ln s)=\frac{\sigma^2\sum_j\theta_j^2}{NV}.
\label{var}
\end{equation}
What separates the two parameters is the spread of the coverage over the data.

\paragraph{Neutral limit.} Let $q_j=b_j/a_j$ and multiply all neutral fluxes by $L\to0$ at fixed ion fluxes. Then $\theta_j=Lq_j/(1+Lq_j)\simeq Lq_j$, the sum of $(1-\theta_j)^2$ tends to $N$, and $V\simeq L^2\sum_j(q_j-\bar q)^2$. Hence
\begin{equation}
\mathrm{sd}(\ln Y)\to\frac{\sigma}{L\sqrt{\sum_j(q_j-\bar q)^2}} .
\label{limit}
\end{equation}
The error diverges as $1/L$, while that of $\ln s$ stays finite. Strictly, the Fisher matrix is singular only in the limit; at any finite spread of coverage some information on $Y$ remains.

\paragraph{Ion limit.} For $q_j\gg1$ it is $1-\theta_j\simeq1/q_j$ that becomes small. The roles are exchanged: $Y$ is determined and the error of $\ln s$ diverges.

\paragraph{Equal coverage.} If $\Gamma_n/\Gamma_i$ is the same at every point, $V=0$ in any regime. Varying the total flux does not help. For four ion currents from 0.5 to 4~mA/cm$^2$ at flux ratio 24, where the coverage is 0.5 in the example below, the smaller eigenvalue of $F$ was less than $10^{-9}$ of the larger.

\paragraph{Holding $s$ fixed.} If $s$ is known independently, the Fisher matrix reduces to its first element and $\mathrm{sd}(\ln Y)=\sigma/\sqrt{S_2}$. This is smaller, but it also diverges as $1/L$.

The scaled matrix of the previous section gives no warning of the neutral limit. There $A_{11}\propto L^2$ and $A_{12}\propto L$, so $c$ tends to the constant $\sum_jq_j/\sqrt{N\sum_jq_j^2}$, which is below one unless all $q_j$ are equal. The scaled condition number $(1+c)/(1-c)$ stays finite while the error of $\ln Y$ grows without bound. The quantity to inspect is the unscaled, undamped error.

\section{Example: silicon dioxide, fluorine and argon ions}

SiO$_2$ is etched by F atoms and 40~eV Ar$^+$ ions, with the rough typical values $Y=0.3$ SiO$_2$ units per ion and $s=0.05$. Forming SiF$_4$ takes $x=4$. The solid has $n=2.205\times10^{22}$~cm$^{-3}$, and $\sigma=0.10$.

Two designs of twelve points use the same ion currents, 1.0, 1.5 and 2.0~mA/cm$^2$. The neutral-limited design has F fluxes from $0.5\times10^{16}$ to $2\times10^{16}$~cm$^{-2}$s$^{-1}$ and coverages from 0.016 to 0.118. The spanning design has fluxes from $10^{16}$ to $2\times10^{18}$~cm$^{-2}$s$^{-1}$ and coverages from 0.03 to 0.93.

Take 1~mA/cm$^2$, an ion flux of $6.242\times10^{15}$~cm$^{-2}$s$^{-1}$, with an F flux of $10^{16}$~cm$^{-2}$s$^{-1}$. Then
\begin{align}
a&=0.3\times6.242\times10^{15}=1.873\times10^{15},\nonumber\\
b&=0.05\times10^{16}/4=1.25\times10^{14},\nonumber\\
\theta&=1.25/(18.73+1.25)=0.063,
\end{align}
with $a$ and $b$ in cm$^{-2}$s$^{-1}$. The rate $a\theta/n$ is $5.3\times10^{-9}$~cm/s, or 3.2~nm/min.

\paragraph{Spanning data.} One synthetic data set was fitted from the poor start $Y=1$, $s=0.5$, with $\mu=10^{-3}$ initially. The first accepted step reached $Y=0.283$, $s=0.0436$; the second reached $Y=0.309$, $s=0.0477$, and the third left these digits unchanged. Damping plays no visible part here: undamped Gauss--Newton steps from the same start also reach this minimum at the second step. Equation~(\ref{var}) gives errors of 0.053 in $\ln Y$ and 0.051 in $\ln s$, so $Y=0.309\pm0.016$ and $s=0.048\pm0.002$. Both lie within one standard deviation of the values that generated the data. The final $C/\sigma^2$ is 4.0 for 10 degrees of freedom, about 1.3 standard deviations below its mean. In 1500 repeated fits to fresh noise, the scatter was 0.053 and 0.052, in agreement with the Fisher errors.

\paragraph{Neutral-limited data.} With the same number of points and the same $\sigma$, the error of $\ln Y$ is 0.95, eighteen times larger, while that of $\ln s$ is 0.063. Knowing $s$ reduces the former only to 0.46. The squared ratio of these two errors of $\ln Y$ is $1-c^2=(0.459/0.947)^2=0.235$, so $c=0.875$ and the scaled condition number is only 15. Reducing the F fluxes tenfold raises the error to 8.8, and a hundredfold to 87.6, against 87.5 from equation~(\ref{limit}).

\section{Beyond the quadratic error}

An error of 0.95 in $\ln Y$ is too large to be read as a symmetric interval. Let $r=\Gamma_n/\Gamma_i$ and $k=s/(xY)$, so that $b/a=kr$. Because $nR=b(1-\theta)$ and $1-\theta=1/(1+kr)$,
\begin{equation}
\ln\frac{nR}{\Gamma_n}=\ln\frac sx-\ln(1+kr).
\label{lin}
\end{equation}
Infinite yield at finite $s$ is the ordinary point $k=0$, where the rate is simply proportional to $\Gamma_n$. The information on $Y$ lies in the slight bending away from that proportionality.

Let $z_j$ be the measured left side of equation~(\ref{lin}). For given $k$ the best $\ln(s/x)$ is the mean of $z_j+\ln(1+kr_j)$. Inserting it leaves
\begin{equation}
C(k)=\sum_j\left[\tilde z_j+\tilde\ell_j(k)\right]^2,\quad \ell_j=\ln(1+kr_j),
\end{equation}
where a tilde means that the average over the data is subtracted.

\paragraph{No upper limit.} Noise-free data have $\tilde z_j$ equal to $\ln(1-\theta_j)$ minus its average, and their minimum cost is zero. At $k=0$ the rise in chi-square, $\Delta\chi^2=\Delta C/\sigma^2$, is therefore
\begin{equation}
\Delta\chi^2_\infty=\frac1{\sigma^2}\sum_j\left[\ln(1-\theta_j)-\overline{\ln(1-\theta)}\right]^2 .
\end{equation}
For the neutral-limited design this is 1.14. The usual 95\% threshold for one parameter is 3.84, so for noise-free data arbitrarily large yields remain acceptable. With noise, slightly fewer than one data set in five does give a finite upper limit. At small coverage $\ln(1-\theta)\simeq-\theta$ and $\Delta\chi^2_\infty\simeq V/\sigma^2\simeq1/\mathrm{var}(\ln Y)$. To this order, noise-free data give an upper limit only if the Fisher error of $\ln Y$ is below $1/\sqrt{3.84}=0.51$.

\paragraph{A lower limit.} Equation~(\ref{rate}) implies $nR<Y\Gamma_i$ for every $s$. As $Y\to0$ the model rate falls below any measured rate and the cost grows without bound. Neutral-limited data thus do say something about $Y$: it cannot be too small. For the noise-free example the lower end of the 95\% interval, where $\Delta\chi^2=3.84$, is 0.10, a third of the true value. It is a bound, not an estimate.

\paragraph{Fits that run away.} At $k=0$, $d\ell_j/dk=r_j$, so
\begin{equation}
\left.\frac{dC}{dk}\right|_0=2\sum_j\tilde z_j\tilde r_j .
\end{equation}
If this is positive, $k=0$ is a local minimum on the allowed side $k\ge0$. The sum has mean $\sum_j\tilde r_j\ln(1-\theta_j)$, which is negative because $\ln(1-\theta)$ falls with $r$, and standard deviation $\sigma(\sum_j\tilde r_j^2)^{1/2}$. The probability of a positive slope is
\begin{equation}
P=\Phi\!\left(\frac{\sum_j\tilde r_j\ln(1-\theta_j)}{\sigma\sqrt{\sum_j\tilde r_j^2}}\right),
\end{equation}
with $\Phi$ the cumulative normal distribution. Here $P=0.143$. A search over $k$ from 0 to 10 in 4000 synthetic data sets placed the lowest cost at $k=0$ in a fraction 0.146 of them. The median fitted yield was about 0.30, the true value, but 5\% of the fits fell below about 0.12 and about one in seven had no finite yield. For those, any finite $Y$ that a routine returns reflects its stopping rule, bounds or damping. The scheme of equation~(\ref{lm}) does not creep in this case: with $D=\mathrm{diag}\,A$ its step in $\ln Y$ scales as $1/\theta$, so the steps grow until $A_{11}$ vanishes numerically and the linear system becomes singular.

\section{How the model compares with a real etch}

The parameters are rough values for a low-pressure plasma, and the neutral-limited design is very dilute in fluorine: its largest F pressure is 0.043~mTorr in an assumed 10~mTorr of gas. In fluorocarbon plasmas with ions of hundreds of eV, film deposition and sputtering also matter; the model has neither.

Sputtering of the bare surface is the most harmful omission sized here. With a rough yield $Y_0=5\times10^{-4}$ at 40~eV, and the coverage held at its model value, its share relative to the ion-assisted rate is
\begin{equation}
\frac{Y_0(1-\theta)}{Y\theta}=\frac{Y_0}{Ykr}=\frac{Y_0x}{sr},
\end{equation}
which reaches 10\% at the smallest $r$ of the neutral-limited design. Since it decreases with $r$, it imitates the bending that carries the information on $Y$. Noise-free data that include it, together with a rough spontaneous loss of $5\times10^{-6}$ units per F impact, give a fitted $Y$ of 0.19 instead of 0.30. This bias depends strongly on the poorly known $Y_0$: the fitted $Y$ is 0.27 for $Y_0=10^{-4}$ and 0.14 for $Y_0=10^{-3}$. The spanning design gives 0.298. Spontaneous etching adds at most 0.6\% to the rates there.

Other effects are smaller or left unsized. For a rough site density $N_s=2\times10^{15}$~cm$^{-2}$, the coverage approaches its steady value with a time constant $N_s/(s\Gamma_n+xY\Gamma_i)$ of at most 0.26~s in the neutral-limited design, short compared with an etch of a minute. At 1~mA/cm$^2$ the estimated sheath is 0.075 of an ion free path thick, so some 7\% of the ions collide in it; at the higher currents the sheath is thinner and the fraction smaller. This assumes a rough ion--neutral cross section of $5\times10^{-15}$~cm$^2$; twice that value, which is also in common use, nearly doubles the fraction. If 7\% of the ions removed nothing at every current, $Y$ would come out 7\% low. At the highest F flux, fluorine supplies 4.3 of the 10~mTorr, and treating all ions as Ar$^+$ becomes doubtful.

\section{Choosing the settings}

\paragraph{Damping.} It guarantees a step that lowers the cost, not arrival at the minimum. From a start where all $\theta_j$ are near 0 or near 1, such as $Y=10$, $s=10^{-3}$, the scheme with $D=\mathrm{diag}\,A$ can send one parameter to infinity even for the spanning data, so start at intermediate coverage or bound the step. Let $\mu$ fall as steps succeed. Judge convergence by the gradient $g$ as well as the step, since a large $\mu$ makes any step small. A small gradient alone does not prove a minimum either: in a fit that runs away, the sensitivity $\theta$ to $\ln Y$ vanishes as $Y$ grows, and the gradient fades with it. Compute errors from the undamped $A$ at the final point.

\paragraph{Free or fixed parameters.} Before fitting, estimate the coverages from trial values and evaluate equation~(\ref{var}). If the error of $\ln Y$ is not well below 0.5, do not quote a fitted yield; scan $Y$, refit $s$ at each value, and report the lower limit. Fixing $s$ is justified by an independent measurement, whose own error must then be carried along. For neutral-limited data, fixing $Y$ at a guess says nothing about $Y$ and leaves $s$ only weakly dependent on the guess: in the noise-free example $s$ moves from 0.056 to 0.047 as $Y$ goes from 0.10 to infinity. This is still several times the 3\% error of $s$ computed at fixed $Y$, which is therefore too small. Outside that limit the fitted $s$ depends on the guess, and for ion-limited data it does so strongly.

\paragraph{Choice of data.} Spread the coverage. One point at 1~mA/cm$^2$ and an F flux of $2\times10^{18}$~cm$^{-2}$s$^{-1}$, where $\theta=0.93$, added to the twelve neutral-limited points, lowers the error of $\ln Y$ from 0.95 to 0.11. This is nearly the 10\% error of the added rate itself, because in the ion limit the rate measures $Y$ directly. Repetition reduces the error as the inverse square root of the number of sets, so matching it would take $(0.947/0.1073)^2\simeq78$ neutral-limited sets. The comparison assumes independent errors of equal size and a valid model; repetition would not remove the sputtering bias. The numerical output below lists the main values used here.

\section*{Computed values}
\begin{verbatim}
Input: Y=0.3 SiO2/ion, s=0.05, x=4, error of ln R=0.1
Input: ion energy 40 eV, SiO2 2.2 g/cm3, n=2.205e+22 /cm3
Ion flux at 1 mA/cm2: 6.242e+15 /cm2/s
Ion currents, both designs (mA/cm2): 1.0 1.5 2.0
Neutral-limited design, F fluxes (/cm2/s): 5.0e+15 1.0e+16 1.5e+16 2.0e+16
Neutral-limited: coverage 0.0164 to 0.1178, rate 1.65 to 6.38 nm/min
Spanning: coverage 0.0323 to 0.9303, rate 3.19 to 88.62 nm/min
Spanning data: mA/cm2, F flux /cm2/s, coverage, data, fit (nm/min)
  1.0 1.0e+16 0.063 3.19 3.06
  1.0 1.0e+17 0.400 21.01 20.05
  1.0 5.0e+17 0.769 38.14 39.66
  1.0 2.0e+18 0.930 43.36 48.56
  1.5 1.0e+16 0.043 3.11 3.12
  1.5 1.0e+17 0.308 21.31 22.98
  1.5 5.0e+17 0.690 53.04 53.01
  1.5 2.0e+18 0.899 78.56 70.22
  2.0 1.0e+16 0.032 3.13 3.15
  2.0 1.0e+17 0.250 23.97 24.79
  2.0 5.0e+17 0.625 66.91 63.74
  2.0 2.0e+18 0.870 91.84 90.36
Fit starts at Y=1.00, s=0.50; accepted steps: Y, s, chi-square
  0.28321 0.04360 13.498
  0.30909 0.04770 4.040
  0.30909 0.04770 4.040
Final fit: Y=0.3091, s=0.04770, chi-square=4.040 (10 d.o.f.)
Spanning, Fisher: sd lnY=0.0528, sd ln s=0.0513, corr=-0.385
Spanning, 1500 fits: sd lnY=0.0529, sd ln s=0.0516, corr=-0.382
Neutral-limited, Fisher: sd lnY=0.947, sd ln s=0.0631
Neutral-limited, s known: sd lnY=0.459
F fluxes x0.1: sd lnY=8.83; x0.01: 87.6; limit law x0.01: 87.5
Equal flux ratio 24, coverage 0.500: eigenvalue ratio below 1e-9: True
Profile chi-square at infinite Y: 1.138 (formula 1.138, 95% threshold 3.841)
Neutral-limited 95% lower limit of Y: 0.1037; upper limit: none
No finite best Y: predicted 0.143, found 0.146 of 4000 data sets
Neutral-limited fitted Y: 5% quantile 0.118, median 0.296
One added point (coverage 0.930): sd lnY=0.1073
Neutral-limited sets needed for the same error: 78
Neglected: sputter yield 5e-04, largest share of rate 10.0% (neutral-limited)
Neglected: spontaneous 5e-06 per F, largest share 0.57% (spanning)
Y fitted with both present: neutral-limited 0.186, spanning 0.2984
Longest surface transient: 0.26 s
Sheath 0.47 mm, ion free path 6.2 mm at 10 mTorr, ratio 0.075
Largest F pressure: neutral-limited 0.043, spanning 4.30 mTorr
\end{verbatim}
